# Finding factor-of-two shear errors in rotated film stiffness with Mandel eigenvalues: a program that tests the result

```python
# RESULT UNDER TEST: the six eigenvalues of the Mandel stiffness W C W do not
# change under rotation of axes. A change reveals a fault; no change is not a
# proof of correctness. A probe material with Mandel matrix = identity
# reveals the four factor-of-two rotation faults below whenever they do harm,
# but not a wrong C44 at input.
# C: Voigt stiffness (11,22,33,23,13,12; engineering shear strain), in GPa
# W: diag(1,1,1,sqrt2,sqrt2,sqrt2); R: rows are film axes in crystal axes
# Q: rotation in Mandel form; M, N: Voigt rotations of stress and strain
import numpy as np
from scipy import constants
from scipy.spatial.transform import Rotation

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
W = np.diag([1.0, 1.0, 1.0] + [np.sqrt(2.0)] * 3)
W_INV = np.linalg.inv(W)
rng = np.random.default_rng(7)


def cubic(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def to_tensor(C):
    c = np.zeros((3, 3, 3, 3))
    for I, (i, j) in enumerate(PAIRS):
        for J, (k, l) in enumerate(PAIRS):
            for a, b in ((i, j), (j, i)):
                c[a, b, k, l] = c[a, b, l, k] = C[I, J]
    return c


def rotate_by_definition(C, R):
    c = np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, to_tensor(C),
                  optimize=True)
    return np.array([[c[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])


def mandel_rotation(R):
    basis = []
    for i, j in PAIRS:
        B = np.zeros((3, 3))
        B[i, j] = B[j, i] = 1.0 if i == j else 1 / np.sqrt(2)
        basis.append(B)
    return np.array([[np.sum(A * (R @ B @ R.T)) for B in basis]
                     for A in basis])


def stress_rotation(R):
    M = np.zeros((6, 6))
    for I, (i, j) in enumerate(PAIRS):
        for J, (k, l) in enumerate(PAIRS):
            M[I, J] = R[i, k] * R[j, l]
            if k != l:
                M[I, J] += R[i, l] * R[j, k]
    return M


def spectrum(C):
    return np.linalg.eigvalsh(W @ C @ W)


def defect(C_new, C_old):
    old = spectrum(C_old)
    return np.max(np.abs(spectrum(C_new) - old)) / old[-1]


def transformations(R):
    M, Q = stress_rotation(R), mandel_rotation(R)
    missing_two = M.copy()
    missing_two[:3, 3:] *= 0.5
    return {'correct': M, 'strain matrix N used': np.linalg.inv(M).T,
            'Mandel Q on Voigt C': Q, 'missing 2 in M': missing_two,
            'Mandel read as Voigt': Q @ W}


def film_response(C):
    # unit equal-biaxial strain, traction-free surface
    out = [2, 3, 4]
    load = np.array([1.0, 1.0, 0, 0, 0, 0])
    strain = load.copy()
    strain[out] = -np.linalg.solve(C[np.ix_(out, out)], (C @ load)[out])
    return C @ strain, strain


def film_stress_in_crystal_axes(C, R):
    # no rotation of the stiffness: solve for the displacement-gradient vector
    c, n = to_tensor(C), R[2]
    plane = np.eye(3) - np.outer(n, n)
    traction = np.einsum('ijkl,kl,j->i', c, plane, n)
    acoustic = np.einsum('ijkl,j,l->ik', c, n, n)
    a = -np.linalg.solve(acoustic, traction)
    s = np.einsum('ijkl,kl->ij', c, plane + np.outer(a, n))
    return np.array([R[0] @ s @ R[0], R[1] @ s @ R[1]])


def show(values, digits=1):
    return ' '.join(f'{v:.{digits}f}' for v in values)


# General tests on crystals without symmetry and on the probe material
probe = W_INV @ W_INV
fault_factor = {'strain matrix N used': 0.5,
                'Mandel Q on Voigt C': np.sqrt(0.5), 'missing 2 in M': 0.5}
for R in Rotation.random(40, random_state=3).as_matrix():
    root = rng.normal(size=(6, 6))
    C = W_INV @ (root @ root.T + np.eye(6)) @ W_INV
    true = rotate_by_definition(C, R)
    Q, M = mandel_rotation(R), stress_rotation(R)
    assert np.allclose(Q @ Q.T, np.eye(6), atol=1e-12)
    assert np.allclose(M, W_INV @ Q @ W, atol=1e-12)
    assert np.allclose(M @ C @ M.T, true, atol=1e-10)
    assert defect(true, C) < 1e-12
    nine = np.linalg.eigvalsh(to_tensor(C).reshape(9, 9))
    assert np.allclose(nine, np.sort(np.r_[spectrum(C), 0, 0, 0]), atol=1e-10)
    e = rng.normal(size=(3, 3))
    e = e + e.T
    e_rot = R @ e @ R.T
    eng = [np.array([x[i, j] * (1 if i == j else 2) for i, j in PAIRS])
           for x in (e, e_rot)]
    T = transformations(R)
    assert np.allclose(T['strain matrix N used'] @ eng[0], eng[1], atol=1e-10)
    for name, matrix in T.items():
        result = matrix @ probe @ matrix.T
        if name == 'correct':
            assert defect(result, probe) < 1e-12
        else:
            assert defect(result, probe) > 1e-3
        if name in fault_factor:
            f = fault_factor[name]
            predicted = 1 - (1 - f**2) * (1 - np.sum(R**4, axis=1))
            assert np.allclose(np.diag(W @ result @ W)[:3], predicted,
                               atol=1e-12)

# For signed-permutation rotations three of the faults are harmless
for R in Rotation.create_group('O').as_matrix():
    T = transformations(R)
    for name in fault_factor:
        assert np.allclose(T[name] @ C @ T[name].T,
                           rotate_by_definition(C, R), atol=1e-10)
    bad = T['Mandel read as Voigt']
    assert defect(bad @ probe @ bad.T, probe) > 0.5

# Tantalum film, rough typical inputs
c11, c12, c44 = 260.0, 160.0, 82.0
delta_alpha, cooling = 4e-6, 500.0
misfit = delta_alpha * cooling
to_MPa = misfit * constants.giga / constants.mega
R_film = np.array([[0, 0, 1], [1, -1, 0], [1, 1, 0]], float)
R_film /= np.linalg.norm(R_film, axis=1)[:, None]
assert np.isclose(np.linalg.det(R_film), 1)
C_Ta = cubic(c11, c12, c44)
C_film = rotate_by_definition(C_Ta, R_film)
d, s, bulk3 = c11 - c12, 2 * c44, c11 + 2 * c12
assert np.allclose(spectrum(C_Ta), np.sort([bulk3, d, d, s, s, s]))
stress, strain = film_response(C_film)
assert np.allclose(stress[:2], film_stress_in_crystal_axes(C_Ta, R_film))
c33f, c23f = (c11 + c12 + s) / 2, (c11 + c12 - s) / 2
ratio = -(c12 + c23f) / c33f
assert np.isclose(strain[2], ratio)
assert np.allclose(stress[:2], [c11 + c12 + c12 * ratio,
                                c12 + c33f + c23f * ratio])

print(f'Ta rough C11, C12, C44 (GPa): {c11:.0f} {c12:.0f} {c44:.0f}')
print(f'anisotropy 2C44/(C11-C12): {s / d:.2f}')
print(f'rough expansion difference (1e-6/K): {delta_alpha * 1e6:.1f}')
print(f'cooling (K): {cooling:.0f}; misfit strain (%): {100 * misfit:.2f}')
print('film C11 C22 C33 C44 C55 C66 (GPa):', show(np.diag(C_film)))
print('film C12 C13 C23 (GPa):',
      show([C_film[0, 1], C_film[0, 2], C_film[1, 2]]))
print('Mandel eigenvalues, crystal axes (GPa):', show(spectrum(C_Ta)))
print('Voigt eigenvalues, crystal axes (GPa):', show(np.linalg.eigvalsh(C_Ta)))
print('Voigt eigenvalues, film axes (GPa):', show(np.linalg.eigvalsh(C_film)))
print(f'out-of-plane / in-plane strain: {strain[2]:.4f}')
print('film moduli along [001], [1-10] (GPa):', show(stress[:2]))

expected = {
    'correct': [bulk3, d, d, s, s, s],
    'strain matrix N used': [bulk3, d, s, s, s / 4, 4 * d],
    'Mandel Q on Voigt C': [bulk3, d, s, s, s / 2, 2 * d],
    'missing 2 in M': [bulk3, d, s, s, s / 4, d],
    'Mandel read as Voigt': [bulk3, d, s, 2 * d, 2 * s, 2 * s]}
T_film = transformations(R_film)
for name, matrix in T_film.items():
    result = matrix @ C_Ta @ matrix.T
    assert np.allclose(spectrum(result), np.sort(expected[name]))
    det_ratio = np.prod(spectrum(result)) / np.prod(spectrum(C_Ta))
    if name in ('strain matrix N used', 'Mandel Q on Voigt C'):
        assert np.isclose(det_ratio, 1)
    if name == 'Mandel Q on Voigt C':
        assert np.allclose(np.linalg.eigvalsh(result),
                           np.linalg.eigvalsh(C_Ta))
    if name == 'Mandel read as Voigt':
        assert np.allclose(film_response(result)[0][:2], stress[:2])
    print(f'[{name}] Mandel eigenvalues (GPa):', show(spectrum(result)))
    print(f'  relative defect: {abs(defect(result, C_Ta)):.3f};'
          f' determinant ratio: {det_ratio:.3f}')
    print('  probe eigenvalues:', show(spectrum(matrix @ probe @ matrix.T), 2))
    print('  stress along [001], [1-10] (MPa):',
          show(film_response(result)[0][:2] * to_MPa, 0))

# Blind spots of the spectrum test
C_transposed = rotate_by_definition(C_Ta, R_film.T)
assert defect(C_transposed, C_Ta) < 1e-12
wrong_stress = film_response(C_transposed)[0][:2]
assert np.allclose(wrong_stress, c11 + c12 - 2 * c12**2 / c11)
print('transposed R, spectrum passes; stresses (MPa):',
      show(wrong_stress * to_MPa, 0))
C_input = cubic(c11, c12, 2 * c44)
C_input_film = rotate_by_definition(C_input, R_film)
assert defect(C_input_film, C_input) < 1e-12
input_stress = film_response(C_input_film)[0][:2]
assert np.max(np.abs(input_stress / stress[:2] - 1)) > 0.05
print('C44 doubled at input, spectrum passes; stresses (MPa):',
      show(input_stress * to_MPa, 0))
c44_blind = 2 * (c11 - c12)
C_blind = cubic(c11, c12, c44_blind)
N_film = T_film['strain matrix N used']
faulty = N_film @ C_blind @ N_film.T
true_blind = rotate_by_definition(C_blind, R_film)
assert np.allclose(faulty, C_blind) and defect(faulty, C_blind) < 1e-12
assert abs(faulty[1, 1] - true_blind[1, 1]) > 10
print(f'blind model crystal C44 (GPa): {c44_blind:.0f};'
      f' anisotropy: {2 * c44_blind / d:.1f}')
print('  its film C22, true and faulty (GPa):',
      show([true_blind[1, 1], faulty[1, 1]]))

# Tolerance when the rotated Voigt matrix is rounded to a step
step = 1.0
bound = step / 2 * np.trace(W @ W)
shifts = []
for R in Rotation.random(200, random_state=5).as_matrix():
    rounded = np.round(rotate_by_definition(C_Ta, R) / step) * step
    shifts.append(np.max(np.abs(spectrum(rounded) - spectrum(C_Ta))))
assert max(shifts) <= bound
print(f'rounding step (GPa): {step:.1f}; eigenvalue bound (GPa): {bound:.1f}')
print(f'  largest shift in 200 rotations (GPa): {max(shifts):.2f}')

# Sizes of neglected effects; material inputs are rough
s1, s2 = stress[:2] * to_MPa
mean_stress = (s1 + s2) / 2
mises = np.sqrt(s1**2 - s1 * s2 + s2**2)
growth, film_yield, bulk_yield = 1000.0, 1000.0, 200.0
print(f'mean film stress (MPa): {mean_stress:.0f}; von Mises: {mises:.0f} MPa')
print(f'rough growth stress (MPa): {growth:.0f};'
      f' ratio to mean stress: {growth / mean_stress:.1f}')
print(f'rough yield, fine-grained film and soft bulk (MPa):'
      f' {film_yield:.0f} {bulk_yield:.0f}')
print('  von Mises / yield, film and bulk:',
      show([mises / film_yield, mises / bulk_yield], 2))
heating, softening = 100.0, 1e-4
print(f'use {heating:.0f} K hotter: misfit lost (%):'
      f' {100 * heating / cooling:.0f};'
      f' rough softening (%): {100 * softening * heating:.1f}')
pressure_slope = 4.0
volume_strain = np.sum(strain[:3]) * misfit
print(f'bulk modulus drop from volume strain, rough dK/dp = {pressure_slope:.0f}:'
      f' {100 * pressure_slope * volume_strain:.1f} %')
tilt_deg, changes = 5.0, []
for phi in np.linspace(0, np.pi, 37):
    turn = Rotation.from_rotvec(np.radians(tilt_deg)
                                * np.array([np.cos(phi), np.sin(phi), 0]))
    tilted = film_stress_in_crystal_axes(C_Ta, turn.as_matrix() @ R_film)
    changes.append(np.max(np.abs(tilted / stress[:2] - 1)))
print(f'texture tilt {tilt_deg:.0f} deg: largest stress change (%):'
      f' {100 * max(changes):.2f}')
h_film, h_sub, M_sub = 200 * constants.nano, 500 * constants.micro, 180.0
h = h_film / h_sub
M_mean = np.mean(stress[:2])
z = (1 + h) / 2
plate = np.array([[M_sub + M_mean * h, M_mean * h * z],
                  [M_mean * h * z, M_sub / 12 + M_mean * (h**3 / 12 + h * z**2)]])
relief = np.linalg.solve(plate, M_mean * h * np.array([1, z])) @ [1, z]
assert np.isclose(relief, 4 * M_mean * h / M_sub, rtol=0.01)
print(f'film (nm): {h_film / constants.nano:.0f};'
      f' substrate (um): {h_sub / constants.micro:.0f};'
      f' rough substrate modulus (GPa): {M_sub:.0f}')
print(f'  misfit lost to substrate compliance (%): {100 * relief:.2f}')
print('all good')
```

Running it gives:

```
Ta rough C11, C12, C44 (GPa): 260 160 82
anisotropy 2C44/(C11-C12): 1.64
rough expansion difference (1e-6/K): 4.0
cooling (K): 500; misfit strain (%): 0.20
film C11 C22 C33 C44 C55 C66 (GPa): 260.0 292.0 292.0 50.0 82.0 82.0
film C12 C13 C23 (GPa): 160.0 160.0 128.0
Mandel eigenvalues, crystal axes (GPa): 100.0 100.0 164.0 164.0 164.0 580.0
Voigt eigenvalues, crystal axes (GPa): 82.0 82.0 82.0 100.0 100.0 580.0
Voigt eigenvalues, film axes (GPa): 50.0 82.0 82.0 100.0 164.0 580.0
out-of-plane / in-plane strain: -0.9863
film moduli along [001], [1-10] (GPa): 262.2 325.8
[correct] Mandel eigenvalues (GPa): 100.0 100.0 164.0 164.0 164.0 580.0
  relative defect: 0.000; determinant ratio: 1.000
  probe eigenvalues: 1.00 1.00 1.00 1.00 1.00 1.00
  stress along [001], [1-10] (MPa): 524 652
[strain matrix N used] Mandel eigenvalues (GPa): 41.0 100.0 164.0 164.0 400.0 580.0
  relative defect: 0.407; determinant ratio: 1.000
  probe eigenvalues: 0.25 1.00 1.00 1.00 1.00 4.00
  stress along [001], [1-10] (MPa): 355 206
[Mandel Q on Voigt C] Mandel eigenvalues (GPa): 82.0 100.0 164.0 164.0 200.0 580.0
  relative defect: 0.062; determinant ratio: 1.000
  probe eigenvalues: 0.50 1.00 1.00 1.00 1.00 2.00
  stress along [001], [1-10] (MPa): 421 379
[missing 2 in M] Mandel eigenvalues (GPa): 41.0 100.0 100.0 164.0 164.0 580.0
  relative defect: 0.110; determinant ratio: 0.250
  probe eigenvalues: 0.25 1.00 1.00 1.00 1.00 1.00
  stress along [001], [1-10] (MPa): 355 206
[Mandel read as Voigt] Mandel eigenvalues (GPa): 100.0 164.0 200.0 328.0 328.0 580.0
  relative defect: 0.283; determinant ratio: 8.000
  probe eigenvalues: 1.00 1.00 1.00 2.00 2.00 2.00
  stress along [001], [1-10] (MPa): 524 652
transposed R, spectrum passes; stresses (MPa): 446 446
C44 doubled at input, spectrum passes; stresses (MPa): 664 1017
blind model crystal C44 (GPa): 200; anisotropy: 4.0
  its film C22, true and faulty (GPa): 410.0 260.0
rounding step (GPa): 1.0; eigenvalue bound (GPa): 4.5
  largest shift in 200 rotations (GPa): 2.27
mean film stress (MPa): 588; von Mises: 598 MPa
rough growth stress (MPa): 1000; ratio to mean stress: 1.7
rough yield, fine-grained film and soft bulk (MPa): 1000 200
  von Mises / yield, film and bulk: 0.60 2.99
use 100 K hotter: misfit lost (%): 20; rough softening (%): 1.0
bulk modulus drop from volume strain, rough dK/dp = 4: 0.8 %
texture tilt 5 deg: largest stress change (%): 1.37
film (nm): 200; substrate (um): 500; rough substrate modulus (GPa): 180
  misfit lost to substrate compliance (%): 0.26
all good
```
